**Phase slips of a noisy locked oscillator: Kramers estimate and independent tests**

The program tests the total slip rate $R_K=2f_L\exp(-4f_L/w)$ at zero detuning, where $f_L$ is the locking half-width and $w$ the full free linewidth from white frequency noise. For $f_L=10$ MHz and $w=5$ MHz it prints 6709 slips per second from Kramers theory and 6230 from the exact first-passage formula. It asserts that finite-difference passage times agree with the exact formula to 0.1%, both at zero detuning and at 1 MHz. It also asserts the linewidth convention, the locking edge, the approach of the Kramers rate to the exact one at high barriers, and the long-time phase diffusion. A stochastic simulation at the lower ratio $2f_L/w=2$ counts 3824 slips where 3900 are predicted, within the asserted 10%. Diagonalization of the phase–velocity Fokker–Planck operator gives a rate factor of 0.927 for an amplitude relaxation rate ten times the angular locking half-width, in the limit where signal and noise act on the phase only through the amplitude, against 0.916 from the Kramers prefactor, within the asserted 3%. The remaining output shows how strongly the rate responds to detuning, slow frequency wander, temperature and a 10% change of linewidth.

## Check in Python

```python
"""
Result under test: a noisy phase-locked oscillator at zero detuning slips at
the total Kramers rate 2*f_lock*exp(-4*f_lock/linewidth), both directions.
Model: dphi/dt = delta - lock*sin(phi) + white noise of strength 2*diff.
lock  = 2*pi times the locking half-width (rad/s)
diff  = phase diffusion constant (rad^2/s) = pi times the free full linewidth
delta = angular detuning (rad/s)
z     = lock/diff; a slip is a first arrival at a neighbouring minimum.
Carrier, amplitude relaxation and temperature are illustrative values.
"""
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import cumulative_trapezoid, simpson, solve_ivp, trapezoid
from scipy.linalg import solve_banded

pi = np.pi
MHZ = 1.0e6
half_width = 10 * MHZ
linewidth = 5 * MHZ
carrier = 5000 * MHZ
relaxation_frequency = 100 * MHZ
reference_temperature = 300.0
hot_temperature = constants.zero_Celsius + 85.0
detuning_frequency = 1 * MHZ
wander_rms = 1 * MHZ

lock = 2 * pi * half_width
diff = pi * linewidth
z = lock / diff
delta = 2 * pi * detuning_frequency


def kramers_total(detuning, locking, diffusion):
    """Sum of forward and backward Kramers rates inside the locking range."""
    root = np.sqrt(locking**2 - detuning**2)
    common = 2 * (root + detuning * np.arcsin(detuning / locking))
    forward = np.exp(-(common - pi * detuning) / diffusion)
    backward = np.exp(-(common + pi * detuning) / diffusion)
    return root / (2 * pi) * (forward + backward)


def exact_total(detuning, locking, diffusion):
    """Closed form of the total first-passage slip rate."""
    a = float(detuning / diffusion)
    bessel = mp.besseli(mp.mpc(0, a), float(locking / diffusion))
    return float(diffusion * mp.cosh(mp.pi * a)
                 / (2 * mp.pi**2 * abs(bessel)**2))


# Free linewidth: average the Gaussian phase change, then Fourier transform.
times = np.linspace(0, 25, 1251)              # unit 1/diff
normal = np.linspace(-9, 9, 1801)
weights = np.exp(-normal**2 / 2)
weights /= weights.sum()
correlation = np.cos(np.sqrt(2 * times)[:, None] * normal) @ weights
half_frequency = 2 * pi * (linewidth / 2) / diff
spectrum_center = simpson(correlation, x=times)
spectrum_half = simpson(correlation * np.cos(half_frequency * times), x=times)
assert abs(spectrum_half / spectrum_center - 0.5) < 1e-4

# Locking edge: the noiseless phase stops inside the range and runs outside.
advances = []
for ratio in (0.95, 1.05):
    path = solve_ivp(lambda t, p: ratio - np.sin(p), (0, 400), [0.0],
                     t_eval=[200, 400], rtol=1e-8, atol=1e-10)
    advances.append(path.y[0, 1] - path.y[0, 0])
assert abs(advances[0]) < 1e-5
assert advances[1] > 50


def passage_rate(detuning):
    """Slip rate from a finite-difference solution of the backward equation."""
    a = detuning / diff
    start = np.arcsin(detuning / lock)
    grid = start + np.linspace(-2 * pi, 2 * pi, 4001)
    step = grid[1] - grid[0]
    force = a - z * np.sin(grid[1:-1])
    upper = 1 / step**2 + force / (2 * step)
    lower = 1 / step**2 - force / (2 * step)
    bands = np.zeros((3, len(force)))
    bands[0, 1:] = upper[:-1]
    bands[1] = -2 / step**2
    bands[2, :-1] = lower[1:]
    mean_time = solve_banded((1, 1), bands, -np.ones(len(force)))
    return diff / mean_time[len(force) // 2]


kramers = kramers_total(0.0, lock, diff)
exact = exact_total(0.0, lock, diff)
passage = passage_rate(0.0)
detuned = exact_total(delta, lock, diff)
detuned_passage = passage_rate(delta)
assert abs(passage / exact - 1) < 1e-3
assert abs(detuned_passage / detuned - 1) < 1e-3
assert round(kramers, -3) == 7000
detuned_kramers = kramers_total(delta, lock, diff)
assert abs((detuned_kramers / kramers) / (detuned / exact) - 1) < 0.02

# High-barrier limit: the excess of Kramers over quadrature tends to 1/(4z).
angle = np.linspace(0, 2 * pi, 20001)
scaled_excess = []
for barrier_z in (4.0, 8.0, 16.0, 32.0):
    inner = cumulative_trapezoid(np.exp(barrier_z * np.cos(angle)),
                                 angle, initial=0)
    mean_time = trapezoid(np.exp(-barrier_z * np.cos(angle)) * inner, x=angle)
    excess = mean_time * kramers_total(0.0, barrier_z, 1.0) - 1
    scaled_excess.append(4 * barrier_z * excess)
assert np.all(np.diff(np.abs(np.array(scaled_excess) - 1)) < 0)
assert abs(scaled_excess[-1] - 1) < 0.03


def slope_operator(wave_number):
    """Fourier matrix whose A-dagger A is the symmetrized diffusion operator."""
    modes = np.arange(-18, 18)
    size = len(modes)
    sine = -0.5j * np.eye(size, k=-1) + 0.5j * np.eye(size, k=1)
    return 1j * np.diag(modes + wave_number) + z / 2 * sine


# Eigenvalues give long-time phase diffusion and nearest-neighbour hopping.
small_wave = 0.01
operator = slope_operator(small_wave)
diffusion_eigen = np.linalg.eigvalsh(operator.conj().T @ operator)[0]
locked_diffusion = diff * diffusion_eigen / small_wave**2
assert abs(locked_diffusion / (diff / float(mp.besseli(0, z))**2) - 1) < 1e-3
operator = slope_operator(0.5)
hopping = diff * np.linalg.eigvalsh(operator.conj().T @ operator)[0] / 2
assert abs(hopping / exact - 1) < 5e-3

# Finite amplitude relaxation: phase-velocity operator in a Hermite basis.
gamma = 2 * pi * relaxation_frequency
gamma_scaled = gamma / diff
hermite_size = 12
raising = np.diag(np.sqrt(np.arange(1, hermite_size)), -1)
number = np.diag(np.arange(hermite_size))
generator = -gamma_scaled * np.kron(number, np.eye(len(operator)))
generator = generator - np.sqrt(gamma_scaled) * (
    np.kron(raising, operator) - np.kron(raising.T, operator.conj().T))
slow_eigenvalue = -np.max(np.linalg.eigvals(generator).real)
inertial_rate = diff * slow_eigenvalue / 2
growth = -gamma / 2 + np.sqrt(gamma**2 / 4 + gamma * lock)
inertial_factor = growth / lock
# The allowance covers finite-barrier corrections to the parabolic prefactor.
assert abs(inertial_rate / exact / inertial_factor - 1) < 0.03

# Direct slip counting at a lower barrier, where events are frequent.
rng = np.random.default_rng(12345)
walkers = 4000
duration = 200.0                              # unit 1/lock
time_step = 0.01
test_z = 2.0
phase = np.zeros(walkers)
net_count = np.zeros(walkers)
slip_count = 0
kick = np.sqrt(2 * time_step / test_z)
for _ in range(int(round(duration / time_step))):
    phase += -time_step * np.sin(phase) + kick * rng.standard_normal(walkers)
    arrived = np.flatnonzero(np.abs(phase) >= 2 * pi)
    if arrived.size:
        direction = np.sign(phase[arrived])
        phase[arrived] -= 2 * pi * direction
        net_count[arrived] += direction
        slip_count += arrived.size
expected_slips = walkers * duration * exact_total(0.0, 1.0, 1 / test_z)
net_square = np.sum(net_count**2)
# Allowances cover sampling scatter, the start-up delay and the time step.
assert abs(slip_count / expected_slips - 1) < 0.10
assert abs(net_square / slip_count - 1) < 0.12

# Sizes of neglected effects and of errors in the inputs.
nodes, node_weights = np.polynomial.hermite_e.hermegauss(24)
node_weights = node_weights / node_weights.sum()
wander_rate = sum(w * exact_total(2 * pi * wander_rms * x, lock, diff)
                  for x, w in zip(nodes, node_weights))
hot_diff = diff * hot_temperature / reference_temperature
hot_rate = exact_total(0.0, lock, hot_diff)
narrow_rate = kramers_total(0.0, lock, 0.9 * diff)
wide_rate = kramers_total(0.0, lock, 1.1 * diff)
misread_rate = kramers_total(0.0, lock, 2 * diff)

print(f"Locking half-width: {half_width / MHZ:.1f} MHz")
print(f"Free full linewidth: {linewidth / MHZ:.1f} MHz")
print(f"Angular locking half-width: {lock:.4e} rad/s")
print(f"Phase diffusion constant: {diff:.4e} rad^2/s")
print(f"Ratio lock/diff: {z:.3f}")
print(f"Barrier over diffusion constant: {2 * z:.3f}")
print(f"Boltzmann-like factor: {np.exp(-2 * z):.4e}")
print(f"Kramers rate, one direction: {kramers / 2:.1f} 1/s")
print(f"Kramers rate, total: {kramers:.1f} 1/s")
print(f"Exact model rate, total: {exact:.1f} 1/s")
print(f"Finite-difference rate, total: {passage:.1f} 1/s")
print(f"Eigenvalue hopping rate, total: {hopping:.1f} 1/s")
print(f"Kramers excess over exact: {100 * (kramers / exact - 1):.2f} %")
print(f"Mean waiting time, exact: {1e6 / exact:.1f} us")
print(f"Phase relaxation time 1/lock: {1e9 / lock:.2f} ns")
print(f"Waiting/relaxation time ratio: {lock / exact:.0f}")
print(f"Long-time locked phase diffusion: {locked_diffusion:.4e} rad^2/s")
print(f"RMS net cycle error after 1 s: {np.sqrt(exact):.1f} cycles")
print(f"Simulation lock/diff: {test_z:.1f}")
print(f"Simulated slips: {slip_count}")
print(f"Predicted simulated slips: {expected_slips:.0f}")
print(f"Net-square/slip-count ratio: {net_square / slip_count:.3f}")
print(f"Test detuning: {detuning_frequency / MHZ:.1f} MHz")
print(f"Detuned exact rate: {detuned:.1f} 1/s")
print(f"Detuned finite-difference rate: {detuned_passage:.1f} 1/s")
print(f"Detuned Kramers rate: {detuned_kramers:.1f} 1/s")
print(f"Detuning rate factor, exact: {detuned / exact:.3f}")
print(f"Slow wander, rms: {wander_rms / MHZ:.1f} MHz")
print(f"Wander-averaged exact rate: {wander_rate:.1f} 1/s")
print(f"Wander rate factor: {wander_rate / exact:.3f}")
print(f"Amplitude relaxation gamma/2pi: {relaxation_frequency / MHZ:.0f} MHz")
print(f"Inertial Kramers factor: {inertial_factor:.4f}")
print(f"Inertial factor from eigenvalue: {inertial_rate / exact:.4f}")
print(f"Inertial rate from eigenvalue: {inertial_rate:.1f} 1/s")
print(f"Reference temperature: {reference_temperature:.1f} K")
print(f"Hot operating temperature: {hot_temperature:.2f} K")
print(f"Hot free full linewidth: {hot_diff / pi / MHZ:.3f} MHz")
print(f"Hot exact rate: {hot_rate:.1f} 1/s")
print(f"Hot rate factor: {hot_rate / exact:.3f}")
print(f"Carrier frequency: {carrier / MHZ:.0f} MHz")
print(f"Order of fast-term effect, f_lock/carrier: {100 * half_width / carrier:.2f} %")
print(f"Kramers rate, linewidth 10% lower: {narrow_rate:.1f} 1/s")
print(f"Kramers rate, linewidth 10% higher: {wide_rate:.1f} 1/s")
print(f"Kramers rate if 5 MHz were half-width: {misread_rate:.1f} 1/s")
print("all tests passed")
```

Output:

```
Locking half-width: 10.0 MHz
Free full linewidth: 5.0 MHz
Angular locking half-width: 6.2832e+07 rad/s
Phase diffusion constant: 1.5708e+07 rad^2/s
Ratio lock/diff: 4.000
Barrier over diffusion constant: 8.000
Boltzmann-like factor: 3.3546e-04
Kramers rate, one direction: 3354.6 1/s
Kramers rate, total: 6709.3 1/s
Exact model rate, total: 6230.0 1/s
Finite-difference rate, total: 6229.5 1/s
Eigenvalue hopping rate, total: 6238.1 1/s
Kramers excess over exact: 7.69 %
Mean waiting time, exact: 160.5 us
Phase relaxation time 1/lock: 15.92 ns
Waiting/relaxation time ratio: 10085
Long-time locked phase diffusion: 1.2293e+05 rad^2/s
RMS net cycle error after 1 s: 78.9 cycles
Simulation lock/diff: 2.0
Simulated slips: 3824
Predicted simulated slips: 3900
Net-square/slip-count ratio: 0.982
Test detuning: 1.0 MHz
Detuned exact rate: 11280.2 1/s
Detuned finite-difference rate: 11279.6 1/s
Detuned Kramers rate: 12180.2 1/s
Detuning rate factor, exact: 1.811
Slow wander, rms: 1.0 MHz
Wander-averaged exact rate: 12227.3 1/s
Wander rate factor: 1.963
Amplitude relaxation gamma/2pi: 100 MHz
Inertial Kramers factor: 0.9161
Inertial factor from eigenvalue: 0.9266
Inertial rate from eigenvalue: 5772.7 1/s
Reference temperature: 300.0 K
Hot operating temperature: 358.15 K
Hot free full linewidth: 5.969 MHz
Hot exact rate: 22412.6 1/s
Hot rate factor: 3.598
Carrier frequency: 5000 MHz
Order of fast-term effect, f_lock/carrier: 0.20 %
Kramers rate, linewidth 10% lower: 2758.3 1/s
Kramers rate, linewidth 10% higher: 13884.3 1/s
Kramers rate if 5 MHz were half-width: 366312.8 1/s
all tests passed
```
